# Exchange-correlation potentials for spin-polarized generalized gradient approximations: a numerical check

```python
# Spin-polarized GGA, Hartree atomic units. E = int f(ra, rb, saa, sab, sbb) d3r with
# ra, rb spin densities, saa = grad ra.grad ra, sab = grad ra.grad rb, sbb = grad rb.grad rb.
# Flux g_a = 2 f_saa grad ra + f_sab grad rb (g_b likewise). Results under test:
#   local potential  v_s = f_rs - div g_s  (needs second derivatives of the densities and of f)
#   Pople-Gill-Johnson (PGJ) matrix  V^s_mn = dE/dP^s_mn = int [f_rs pm pn + g_s.grad(pm pn)]
# with r_s = sum P^s_mn pm pn; both agree after integration by parts, and on a fixed grid only
# the PGJ form is the exact derivative of the discretized energy. Example: P atom, UKS PBE/cc-pVDZ.
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from scipy.linalg import expm, eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.dft import libxc, numint
scf.hf.MUTE_CHKFILE = True
EV = physical_constants["Hartree energy in eV"][0]
PBE, BLYP = "PBE,PBE", "B88,LYP"
rng = np.random.default_rng(7)

def fd4(fun, h):
    return (fun(-2*h) - 8*fun(-h) + 8*fun(h) - fun(2*h)) / (12*h)

def fields(ao, dm):
    x0 = ao[0] @ dm
    rho = np.sum(x0*ao[0], axis=1)
    grad = np.array([2*np.sum(x0*ao[1+i], axis=1) for i in range(3)])
    hess = None
    if len(ao) == 10:
        pos = [[4, 5, 6], [5, 7, 8], [6, 8, 9]]
        hess = np.array([[2*np.sum(x0*ao[pos[i][j]], axis=1)
                          + 2*np.sum((ao[1+i] @ dm)*ao[1+j], axis=1)
                          for j in range(3)] for i in range(3)])
    return rho, grad, hess

def xc_eval(xc, A, B, deriv):
    out = libxc.eval_xc(xc, (np.vstack([A[0][None], A[1]]), np.vstack([B[0][None], B[1]])),
                        spin=1, deriv=deriv)
    return out[0]*(A[0] + B[0]), out[1], out[2]

def flux(xc, A, B):
    vs = xc_eval(xc, A, B, 1)[1][1]
    return 2*vs[:, 0]*A[1] + vs[:, 1]*B[1], 2*vs[:, 2]*B[1] + vs[:, 1]*A[1]

def divergence(xc, A, B):
    """Chain-rule expansion of div g; returns vrho, Laplacian parts, grad-f parts."""
    _, vxc, fxc = xc_eval(xc, A, B, 2)
    vs, rs, ss = vxc[1], fxc[1], fxc[2]
    mv = lambda H, g: np.einsum("ijn,jn->in", H, g)
    dot = lambda u, w: np.sum(u*w, axis=0)
    gsig = [2*mv(A[2], A[1]), mv(A[2], B[1]) + mv(B[2], A[1]), 2*mv(B[2], B[1])]
    idx = [[0, 1, 2], [1, 3, 4], [2, 4, 5]]
    gf = [rs[:, k]*A[1] + rs[:, 3+k]*B[1] + sum(ss[:, idx[k][l]]*gsig[l] for l in range(3))
          for k in range(3)]
    la, lb = np.einsum("iin->n", A[2]), np.einsum("iin->n", B[2])
    lap = np.array([2*vs[:, 0]*la + vs[:, 1]*lb, 2*vs[:, 2]*lb + vs[:, 1]*la])
    rest = np.array([2*dot(gf[0], A[1]) + dot(gf[1], B[1]), 2*dot(gf[2], B[1]) + dot(gf[1], A[1])])
    return vxc[0].T, lap, rest

def local_potential(xc, A, B):
    vr, lap, rest = divergence(xc, A, B)
    return vr - lap - rest

def grad_matrix(ao, w, g):
    m = ao[0].T @ sum((w*g[i])[:, None]*ao[1+i] for i in range(3))
    return m + m.T

def pgj_parts(xc, ao, w, dms):
    """parts[spin] = (density, same-spin gradient, opposite-spin gradient); first derivatives only."""
    ao = ao[:4]
    F = [fields(ao, d) for d in dms]
    vxc = xc_eval(xc, F[0], F[1], 1)[1]
    return np.array([[ao[0].T @ ((w*vxc[0][:, s])[:, None]*ao[0]),
                      grad_matrix(ao, w, 2*vxc[1][:, 2*s]*F[s][1]),
                      grad_matrix(ao, w, vxc[1][:, 1]*F[1-s][1])] for s in range(2)])

def energy(xc, ao, w, dms):
    return w @ xc_eval(xc, fields(ao[:4], dms[0]), fields(ao[:4], dms[1]), 0)[0]

def denergy(xc, ao, w, dms, s, delta, h):
    def fun(t):
        d = [dms[0].copy(), dms[1].copy()]
        d[s] += t*delta
        return energy(xc, ao, w, d)
    return fd4(fun, h)

def product_grid(n, rmin=1e-5, rmax=9.0):
    t = np.linspace(np.log(rmin), np.log(rmax), n)
    r = np.exp(t)
    wr = r**3*(t[1] - t[0])
    wr[[0, -1]] *= 0.5
    c, wc = np.polynomial.legendre.leggauss(3)
    ph = 2*np.pi*(np.arange(6) + 0.3)/6
    u = np.array([[np.sqrt(1-x*x)*np.cos(p), np.sqrt(1-x*x)*np.sin(p), x] for x in c for p in ph])
    return (r[:, None, None]*u).reshape(-1, 3), np.outer(wr, np.repeat(wc, 6)*np.pi/3).ravel()

# ---- partial derivatives in the five variables at a model point, gradients built from sigmas
def from_vars(y):
    o = np.ones(2)
    bx = y[3]/np.sqrt(y[2])
    return ((y[0]*o, np.outer([np.sqrt(y[2]), 0, 0], o)),
            (y[1]*o, np.outer([bx, np.sqrt(y[4] - bx*bx), 0], o)))
y0 = np.array([0.3, 0.1, 0.2, 0.05, 0.08])
print("model point ra rb (bohr^-3), saa sab sbb (bohr^-8):", *y0)
print("derivative units: f_r Ha, f_s Ha bohr^5; order f_ra f_rb f_saa f_sab f_sbb")
der, err = {}, 0.0
for name, xc in [("PBE x", "PBE,"), ("PBE c", ",PBE"), ("B88", "B88,"), ("LYP", ",LYP")]:
    vxc = xc_eval(xc, *from_vars(y0), 1)[1]
    der[name] = np.concatenate([vxc[0][0], vxc[1][0]])
    num = np.array([fd4(lambda t: xc_eval(xc, *from_vars(y0 + t*e), 0)[0][0], 1e-4) for e in np.eye(5)])
    err = max(err, abs(num - der[name]).max())
    print(f"{name}:", " ".join(f"{v:.6f}" for v in der[name]))
assert err < 1e-9
print(f"max |finite difference - derivative| = {err:.1e}")
assert abs(der["PBE x"][3]) < 1e-14 and abs(der["B88"][3]) < 1e-14
c = der["PBE c"]
assert abs(c[3] - 2*c[2]) < 1e-12 and abs(c[3] - 2*c[4]) < 1e-12 and abs(c[3]) > 1e-3
assert abs(der["LYP"][2] - der["LYP"][4]) > 1e-4
kappa, mu = 0.804, 0.06672455060314922*np.pi**2/3
Ax, Cs = 0.75*(6/np.pi)**(1/3), 4*(6*np.pi**2)**(2/3)
for s in range(2):
    r, sg = y0[s], y0[2+2*s]
    s2 = sg/(Cs*r**(8/3))
    Fx, dF = 1 + kappa - kappa/(1 + mu*s2/kappa), mu/(1 + mu*s2/kappa)**2
    assert abs(-Ax*r**(1/3)*(4/3*Fx - 8/3*s2*dF) - der["PBE x"][s]) < 1e-10
    assert abs(-Ax*r**(-4/3)*dF/Cs - der["PBE x"][2+2*s]) < 1e-10
    print(f"PBE x spin {'ab'[s]}: s^2 = {s2:.6f}, F = {Fx:.6f}, dF/ds^2 = {dF:.6f}")
print(f"kappa = {kappa}, mu = {mu:.6f}, A = {Ax:.6f}, 4(6pi^2)^(2/3) = {Cs:.5f}")

# ---- phosphorus atom
mol = gto.M(atom="P 0 0 0", basis="cc-pvdz", spin=3, verbose=0)
mf = dft.UKS(mol)
mf.chkfile = None
mf.xc, mf.conv_tol, mf.conv_tol_grad, mf.small_rho_cutoff = PBE, 1e-11, 1e-7, 0.0
mf.grids.atom_grid, mf.grids.prune = (150, 50), None
mf.kernel()
assert mf.converged
C, nao = mf.mo_coeff, mol.nao
P = np.array(mf.make_rdm1())
ao_scf, w_scf = numint.eval_ao(mol, mf.grids.coords, deriv=1), mf.grids.weights
parts = pgj_parts(PBE, ao_scf, w_scf, P)
print(f"P atom UKS PBE/cc-pVDZ, {nao} functions, grid 150x50: E = {mf.e_tot:.6f} Ha")
print(f"E_xc = {energy(PBE, ao_scf, w_scf, P):.6f} Ha")
S, hJ = mf.get_ovlp(), mf.get_hcore() + mf.get_j(mol, P[0] + P[1])
comm = lambda V: max(abs((hJ+V[s]) @ P[s] @ S - S @ P[s] @ (hJ+V[s])).max() for s in range(2))
V = parts.sum(axis=1)
good, bad = comm(V), comm(V - parts[:, 2])
eps = [eigh(hJ + V[s], S)[0] for s in range(2)]
assert good < 1e-5 and bad > 50*good
assert max(abs(eps[s] - mf.mo_energy[s]).max() for s in range(2)) < 1e-6
print(f"max |FPS-SPF| = {good:.1e} Ha; without sab term {bad:.1e} Ha")

# ---- non-spherical, fractionally occupied densities with non-parallel gradients
Q, Crot = [], []
for s in range(2):
    k = 0.1*rng.normal(size=(nao, nao))
    Crot.append(C[s] @ expm((k - k.T)/np.sqrt(2)))
    Q.append((Crot[s]*(0.9*mf.mo_occ[s] + 0.05)) @ Crot[s].T)
Q = np.array(Q)
xyz, w = product_grid(200)
ao = numint.eval_ao(mol, xyz, deriv=1)
pts = rng.normal(size=(4, 3))
pts *= (np.array([0.5, 1.0, 2.0, 3.0])/np.linalg.norm(pts, axis=1))[:, None]
FA, FB = [fields(numint.eval_ao(mol, pts, deriv=2), d) for d in Q]
cosang = np.sum(FA[1]*FB[1], 0)/np.linalg.norm(FA[1], axis=0)/np.linalg.norm(FB[1], axis=0)
assert abs(cosang).min() < 0.99
print(f"test density: smallest |cos(grad ra, grad rb)| = {abs(cosang).min():.3f}")
for xc in (PBE, BLYP):
    pr = pgj_parts(xc, ao, w, Q)
    e1 = e2 = 0.0
    for s in range(2):
        pair = np.zeros((nao, nao))
        pair[2, 3] = pair[3, 2] = 1.0
        dirs = [pair]
        for _ in range(3):
            d = rng.normal(size=(nao, nao))
            d += d.T
            dirs.append(Crot[s] @ (d/np.linalg.norm(d, 2)) @ Crot[s].T)
        for d in dirs:
            num = denergy(xc, ao, w, Q, s, d, 1e-4)
            e1 = max(e1, abs(num - np.sum(pr[s].sum(0)*d)))
            e2 = max(e2, abs(num - np.sum((pr[s, 0] + pr[s, 1])*d)))
    assert e1 < 1e-7 and e2 > 1e-4
    ref = mf._numint.nr_uks(mol, mf.grids, xc, Q)[2]
    e3 = abs(ref - pgj_parts(xc, ao_scf, w_scf, Q).sum(axis=1)).max()
    assert e3 < 1e-8
    def gcomp(i, t):
        a = numint.eval_ao(mol, pts + t*np.eye(3)[i], deriv=1)
        return np.array(flux(xc, fields(a, Q[0]), fields(a, Q[1])))[:, i]
    divnum = sum(fd4(lambda t: gcomp(i, t), 2e-4) for i in range(3))
    _, lap, rest = divergence(xc, FA, FB)
    e4, e5 = abs(divnum - lap - rest).max(), abs(divnum - lap).max()
    assert e4 < 1e-6 and e5 > 1e-4
    tot = fields(ao, 2*Q[0])
    vu = libxc.eval_xc(xc, np.vstack([tot[0][None], tot[1]]), spin=0, deriv=1)[1]
    Vu = ao[0].T @ ((w*vu[0])[:, None]*ao[0]) + grad_matrix(ao, w, 2*vu[1]*tot[1])
    e6 = abs(Vu - pgj_parts(xc, ao, w, [Q[0], Q[0]])[0].sum(0)).max()
    assert e6 < 1e-8
    print(f"{xc}: dE/dP error {e1:.1e} Ha, without sab {e2:.1e} Ha, vs pyscf {e3:.1e} Ha")
    print(f"{xc}: div g error {e4:.1e} Ha, Laplacians only {e5:.1e} Ha, closed shell {e6:.1e} Ha")

# ---- local form against PGJ form on radial grids, and exact derivative on the coarse grid
orbs = [("3s up", 0, 5), ("3s dn", 1, 5), ("3p up", 0, 6), ("3p dn (empty)", 1, 6)]
gaps = []
for n in (40, 80, 160, 1000):
    xyz, w = product_grid(n)
    ao = numint.eval_ao(mol, xyz, deriv=2)
    A, B = fields(ao, P[0]), fields(ao, P[1])
    v = local_potential(PBE, A, B)
    Vl = np.array([ao[0].T @ ((w*v[s])[:, None]*ao[0]) for s in range(2)])
    Vp = pgj_parts(PBE, ao, w, P).sum(axis=1)
    gaps.append(abs(Vl - Vp).max())
    print(f"radial points {n}: max |V_local - V_PGJ| = {gaps[-1]:.1e} Ha")
    if n == 40:
        ep = el = 0.0
        for _, s, i in orbs[:3]:
            cv = C[s][:, i]
            num = denergy(PBE, ao, w, P, s, np.outer(cv, cv), 1e-3)
            ep, el = max(ep, abs(num - cv @ Vp[s] @ cv)), max(el, abs(num - cv @ Vl[s] @ cv))
        assert ep < 1e-8 and el > 1e-5
        print(f"40 points, dE/dn error: PGJ {ep:.1e} Ha, local {el:.1e} Ha")
shell = A[0].reshape(-1, 18)
assert abs(shell/shell.mean(1)[:, None] - 1).max() < 1e-5
assert gaps[-1] < 1e-6 and gaps[0] > 100*gaps[-1]
assert abs(Vp - V).max() < 1e-4
print(f"1000 points: N_up = {w @ A[0]:.6f}, N_dn = {w @ B[0]:.6f}, max |V - V(150x50)| = {abs(Vp-V).max():.1e} Ha")

# ---- cusp model: Slater densities z^3/pi exp(-2 z r), trial function squared exp(-2r)/pi
def slater(z, r):
    rho, zero = z**3/np.pi*np.exp(-2*z*r), 0*r
    d1 = -2*z*rho
    H = np.zeros((3, 3, len(r)))
    H[0, 0] = H[1, 1] = d1/np.maximum(r, 1e-30)
    H[2, 2] = 4*z*z*rho
    return rho, np.array([zero, zero, d1]), H
za, zb = 1.0, 1.2
t = np.linspace(np.log(1e-7), np.log(10.0), 2000)
r = np.exp(t)
wr = 4*np.pi*r**3*(t[1] - t[0])
A, B = slater(za, r), slater(zb, r)
v, g, vr = local_potential(PBE, A, B), flux(PBE, A, B), xc_eval(PBE, A, B, 1)[1][0]
u = np.exp(-2*r)/np.pi
loc, weak = wr @ (v[0]*u), wr @ (vr[:, 0]*u - 2*u*g[0][2])
G0 = flux(PBE, slater(za, np.zeros(2)), slater(zb, np.zeros(2)))[0][2, 0]
assert abs(loc - weak) < 1e-7 and abs(r[0]*v[0, 0] + 2*G0) < 1e-5 and abs(G0) > 1e-3
print(f"cusp model za = {za}, zb = {zb} bohr^-1: local {loc:.8f} Ha, PGJ {weak:.8f} Ha")
print(f"cusp model: G_a(0) = {G0:.6f} Ha bohr, r v_a at 1e-7 bohr = {r[0]*v[0,0]:.6f} Ha bohr")

# ---- worked example
a2 = numint.eval_ao(mol, np.array([[0, 0, 1.0], [0, 0, 2.0]]), deriv=2)
A, B = fields(a2, P[0]), fields(a2, P[1])
vx, vc = xc_eval("PBE,", A, B, 1)[1], xc_eval(",PBE", A, B, 1)[1]
g = flux(PBE, A, B)
vr, lap, rest = divergence(PBE, A, B)
print("P atom, values at r = 1 bohr | r = 2 bohr")
def row(label, *cols):
    print(label + ": " + " | ".join(" ".join(f"{x[k]:.6g}" for x in cols) for k in range(2)))
row("ra rb (bohr^-3)", A[0], B[0])
row("dra/dr drb/dr (bohr^-4)", A[1][2], B[1][2])
row("saa sab sbb (bohr^-8)", A[1][2]**2, A[1][2]*B[1][2], B[1][2]**2)
row("lap ra, lap rb (bohr^-5)", np.einsum("iin->n", A[2]), np.einsum("iin->n", B[2]))
row("x: f_saa f_sbb (Ha bohr^5)", vx[1][:, 0], vx[1][:, 2])
row("c: f_saa f_sab (Ha bohr^5)", vc[1][:, 0], vc[1][:, 1])
row("g_a g_b radial (Ha bohr)", g[0][2], g[1][2])
row("f_ra f_rb (Ha)", vr[0], vr[1])
row("div g_a Laplacian, grad-f parts (Ha)", lap[0], rest[0])
row("div g_b Laplacian, grad-f parts (Ha)", lap[1], rest[1])
row("v_a v_b (Ha)", *(vr - lap - rest))
print("<i|V|i> parts (Ha): density, same-spin, opposite-spin, total; eigenvalue")
for name, s, i in orbs:
    cv = C[s][:, i]
    p = [cv @ parts[s, k] @ cv for k in range(3)]
    print(f"{name}: {p[0]:.6f} {p[1]:.6f} {p[2]:.6f} {sum(p):.6f}; {eps[s][i]:.6f}")
for name, i in (("3s", 5), ("3p", 6)):
    cv = C[0][:, i]
    split, frozen = eps[1][i] - eps[0][i], cv @ (V[1] - V[0]) @ cv
    print(f"{name} splitting {split:.6f} Ha = {split*EV:.4f} eV; <up|Vb-Va|up> = {frozen:.6f} Ha")
print(f"1 Ha = {EV:.6f} eV")
print("no test failed")
```

Running it gives:

```
model point ra rb (bohr^-3), saa sab sbb (bohr^-8): 0.3 0.1 0.2 0.05 0.08
derivative units: f_r Ha, f_s Ha bohr^5; order f_ra f_rb f_saa f_sab f_sbb
PBE x: -0.816648 -0.528613 -0.016015 0.000000 -0.053188
PBE c: -0.064804 -0.107620 0.009397 0.018793 0.009397
B88: -0.815624 -0.533189 -0.018030 0.000000 -0.052679
LYP: -0.025232 -0.097198 -0.001125 0.006490 0.007615
max |finite difference - derivative| = 9.7e-13
PBE x spin a: s^2 = 0.081598, F = 1.017522, dF/ds^2 = 0.210051
PBE x spin b: s^2 = 0.611030, F = 1.114953, dF/ds^2 = 0.161232
kappa = 0.804, mu = 0.219515, A = 0.930526, 4(6pi^2)^(2/3) = 60.77066
P atom UKS PBE/cc-pVDZ, 18 functions, grid 150x50: E = -341.098480 Ha
E_xc = -23.018298 Ha
max |FPS-SPF| = 5.6e-10 Ha; without sab term 3.8e-03 Ha
test density: smallest |cos(grad ra, grad rb)| = 0.949
PBE,PBE: dE/dP error 4.6e-11 Ha, without sab 1.5e-02 Ha, vs pyscf 1.8e-15 Ha
PBE,PBE: div g error 1.3e-13 Ha, Laplacians only 1.8e-01 Ha, closed shell 8.9e-16 Ha
B88,LYP: dE/dP error 2.6e-11 Ha, without sab 1.3e-02 Ha, vs pyscf 1.8e-15 Ha
B88,LYP: div g error 1.3e-13 Ha, Laplacians only 1.8e-01 Ha, closed shell 8.9e-16 Ha
radial points 40: max |V_local - V_PGJ| = 1.0e-02 Ha
40 points, dE/dn error: PGJ 2.0e-12 Ha, local 9.7e-03 Ha
radial points 80: max |V_local - V_PGJ| = 4.0e-04 Ha
radial points 160: max |V_local - V_PGJ| = 1.6e-07 Ha
radial points 1000: max |V_local - V_PGJ| = 5.9e-14 Ha
1000 points: N_up = 9.000000, N_dn = 6.000000, max |V - V(150x50)| = 5.6e-10 Ha
cusp model za = 1.0, zb = 1.2 bohr^-1: local -0.42105707 Ha, PGJ -0.42105707 Ha
cusp model: G_a(0) = 0.007026 Ha bohr, r v_a at 1e-7 bohr = -0.014052 Ha bohr
P atom, values at r = 1 bohr | r = 2 bohr
ra rb (bohr^-3): 0.117979 0.083809 | 0.039068 0.0102357
dra/dr drb/dr (bohr^-4): -0.324804 -0.412877 | -0.0550761 -0.0192212
saa sab sbb (bohr^-8): 0.105498 0.134104 0.170467 | 0.00303337 0.00105863 0.000369454
lap ra, lap rb (bohr^-5): 2.16791 2.31061 | -0.0121098 0.0100559
x: f_saa f_sbb (Ha bohr^5): -0.0445753 -0.0372109 | -0.218371 -0.847262
c: f_saa f_sab (Ha bohr^5): 0.00597144 0.0119429 | 0.104221 0.208442
g_a g_b radial (Ha bohr): 0.0201464 0.021917 | 0.00856739 0.0170841
f_ra f_rb (Ha): -0.621887 -0.565332 | -0.451062 -0.327818
div g_a Laplacian, grad-f parts (Ha): -0.139784 0.0567237 | 0.00486075 0.0249242
div g_b Laplacian, grad-f parts (Ha): -0.118473 0.126224 | -0.0174681 0.036739
v_a v_b (Ha): -0.538827 -0.573083 | -0.480847 -0.347089
<i|V|i> parts (Ha): density, same-spin, opposite-spin, total; eigenvalue
3s up: -0.535453 -0.021891 0.004317 -0.553027; -0.535755
3s dn: -0.431031 -0.031697 0.012384 -0.450344; -0.435405
3p up: -0.445781 -0.020210 0.002660 -0.463331; -0.225128
3p dn (empty): -0.343415 -0.019608 0.008424 -0.354599; -0.128951
3s splitting 0.100350 Ha = 2.7307 eV; <up|Vb-Va|up> = 0.100364 Ha
3p splitting 0.096177 Ha = 2.6171 eV; <up|Vb-Va|up> = 0.096665 Ha
1 Ha = 27.211386 eV
no test failed
```
